# Decay modes of acid evaporating from a baked resist film: a program that tests the result

```python
"""Acid evaporating from a resist film during post-exposure bake.

Result under test: for diffusion in 0 < z < L, with no flux at z = 0 and
outward flux h*c at z = L, the modes are cos(q z) exp(-D q^2 t), where
x = q L satisfies x tan(x) = B and B = h L / D.
c: acid concentration divided by its initial mean; D: diffusivity;
h: surface evaporation velocity; L: film thickness; t: bake time.
Lengths are in nm, times in s, temperatures in K.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

L, D, h, bake = 100.0, 10.0, 0.2, 60.0
bake_temperature, start_temperature = 383.0, 296.0
B = h * L / D


def roots(biot, count):
    """One root of x sin(x) = biot cos(x) in each positive-tangent interval."""
    return np.array([brentq(lambda x: x*np.sin(x) - biot*np.cos(x),
                            n*np.pi, (n + 0.5)*np.pi, xtol=1e-14, rtol=1e-14)
                     for n in range(count)])


def amplitudes(x):
    return 2*np.sin(x) / (x + np.sin(x)*np.cos(x))


def weights(x, biot):
    return 2*biot**2 / (x**2 * (x**2 + biot**2 + biot))


def modal(time, thickness=L):
    """Retained fraction, surface and substrate concentration, uniform start."""
    biot = h*thickness/D
    x = roots(biot, 60)
    decay = np.exp(-D*(x/thickness)**2*time)
    a = amplitudes(x)
    return np.array([np.sum(weights(x, biot)*decay),
                     np.sum(a*np.cos(x)*decay), np.sum(a*decay)])


def finite_volume_rates(biot, cells, count=6):
    """Decay rates in units D/L^2 from flux balances on small cells."""
    dz = 1/cells
    diagonal = np.full(cells, 2/dz**2)
    diagonal[0] = 1/dz**2
    diagonal[-1] = 1/dz**2 + 1/(dz*(1/biot + dz/2))
    return eigh_tridiagonal(diagonal, np.full(cells - 1, -1/dz**2),
                            eigvals_only=True, select='i',
                            select_range=(0, count - 1))


deprotection_rate = 0.05   # per s at unit relative acid concentration


def simulate(profile=None, loss=0.0, leak=0.0, growth=0.0,
             speed=lambda t: 1.0, cells=200):
    """Time integration of cell balances; protected fraction may alter D."""
    dz = L/cells
    z = (np.arange(cells) + 0.5)*dz
    start = np.ones(2*cells)
    if profile is not None:
        start[0::2] = profile(z)

    def derivative(t, state):
        c, protected = state[0::2], state[1::2]
        s = speed(t)
        d = s*D*np.exp(growth*(1 - protected))
        flux = np.empty(cells + 1)
        flux[1:-1] = -0.5*(d[1:] + d[:-1])*np.diff(c)/dz
        flux[0] = -s*leak*c[0]/(1 + s*leak*dz/(2*d[0]))
        flux[-1] = s*h*c[-1]/(1 + s*h*dz/(2*d[-1]))
        change = np.empty_like(state)
        change[0::2] = -np.diff(flux)/dz - loss*c
        change[1::2] = -deprotection_rate*c*protected
        return change

    answer = solve_ivp(derivative, (0, bake), start, method='LSODA',
                       rtol=1e-8, atol=1e-10, lband=2, uband=3)
    assert answer.success
    c, protected = answer.y[0::2, -1], answer.y[1::2, -1]
    d_top = D*np.exp(growth*(1 - protected[-1]))
    return np.array([c.mean(), c[-1]/(1 + h*dz/(2*d_top)), c[0]])


# The full low spectrum: no root missed, none added, none zero or negative.
spectrum_error = 0.0
for biot in (0.1, B, 50.0):
    coarse = finite_volume_rates(biot, 400)
    fine = finite_volume_rates(biot, 800)
    extrapolated = (4*fine - coarse)/3
    error = np.max(np.abs(extrapolated/roots(biot, 6)**2 - 1))
    spectrum_error = max(spectrum_error, error)
assert spectrum_error < 1e-5

# Orthogonality, norm and the positive energy identity by quadrature.
x = roots(B, 200)
q = x/L
for m in range(4):
    for n in range(4):
        overlap = quad(lambda z: np.cos(q[m]*z)*np.cos(q[n]*z), 0, L)[0]
        expected = L/2*(1 + B/(x[n]**2 + B**2)) if m == n else 0.0
        assert abs(overlap - expected) < 1e-8*L
    slope = quad(lambda z: (q[m]*np.sin(q[m]*z))**2, 0, L)[0]
    norm = quad(lambda z: np.cos(q[m]*z)**2, 0, L)[0]
    energy = D*slope + h*np.cos(x[m])**2
    assert abs(energy/(D*q[m]**2*norm) - 1) < 1e-8
    mean_mode = quad(lambda z: np.cos(q[m]*z), 0, L)[0]
    assert abs(mean_mode/norm - amplitudes(x)[m]) < 1e-8
    assert abs(mean_mode**2/(L*norm) - weights(x, B)[m]) < 1e-8
assert abs(weights(x, B).sum() - 1) < 1e-7

# The mode sum against direct time integration, and the global acid balance.
base = modal(bake)
direct = simulate()
time_error = np.max(np.abs(base - direct))
assert time_error < 2e-4
step = 0.01
slope = (modal(bake + step)[0] - modal(bake - step)[0])/(2*step)
assert abs(slope/(-h*base[1]/L) - 1) < 1e-6

# Weak and strong evaporation limits, and the two-resistance lifetime.
small = 0.01
x_small = roots(small, 1)[0]
cubic = (x_small**2 - small + small**2/3)/small**3
assert abs(cubic - 4/45) < 5e-4
errors = [roots(b, 1)[0] - np.pi/2*b/(1 + b) for b in (100.0, 200.0)]
assert abs(errors[0]/errors[1] - 8) < 0.4
shortfalls = np.array([1 - (1/b + 1/3)*roots(b, 1)[0]**2
                       for b in np.logspace(-2, 4, 61)])
assert np.all(shortfalls > 0) and np.all(shortfalls < 1 - np.pi**2/12)

# A uniform first-order loss multiplies every concentration by one factor.
trap_rate = 0.002
trapped = simulate(loss=trap_rate)
assert np.max(np.abs(trapped - base*np.exp(-trap_rate*bake))) < 2e-4

# Absorption and a standing wave in the exposure, projected onto the modes.
absorption, wave_depth, wave_period = 0.001, 0.3, 70.0


def raw_profile(z):
    return (np.exp(-absorption*(L - z))
            * (1 - wave_depth*np.cos(2*np.pi*z/wave_period)))


profile_mean = quad(raw_profile, 0, L)[0]/L


def exposure(z):
    return raw_profile(z)/profile_mean


nodes, node_weights = np.polynomial.legendre.leggauss(200)
z_nodes, z_weights = L*(nodes + 1)/2, L*node_weights/2
x40 = x[:40]
cosines = np.cos(np.outer(x40/L, z_nodes))
coefficients = (cosines @ (z_weights*exposure(z_nodes))
                / (cosines**2 @ z_weights))
coefficients *= np.exp(-D*(x40/L)**2*bake)
exposed = np.array([np.sum(coefficients*np.sin(x40)/x40),
                    np.sum(coefficients*np.cos(x40)), coefficients.sum()])
assert np.max(np.abs(exposed - simulate(profile=exposure))) < 3e-4

# Warm-up with one activation energy for D and h only rescales bake time.
activation, warm_time = 1.0, 3.0
activation_kelvin = activation*elementary_charge/Boltzmann


def speed_at(temperature):
    return np.exp(activation_kelvin*(1/bake_temperature - 1/temperature))


def warm_speed(t):
    gap = bake_temperature - start_temperature
    return speed_at(bake_temperature - gap*np.exp(-t/warm_time))


effective_time = quad(warm_speed, 0, bake, limit=200)[0]
warmed = modal(effective_time)
assert np.max(np.abs(warmed - simulate(speed=warm_speed))) < 2e-4

# Other neglected effects, with rough strengths.
diffusivity_gain, shrinkage, leak = 3.0, 0.10, 0.02
plasticized = simulate(growth=np.log(diffusivity_gain))
shrunk = modal(bake, L*(1 - shrinkage))
leaking = simulate(leak=leak)
hotter = modal(bake*speed_at(bake_temperature + 1))

print(f"film thickness L = {L:.0f} nm")
print(f"diffusivity D = {D:.0f} nm^2/s")
print(f"evaporation velocity h = {h:.2f} nm/s")
print(f"bake: {bake:.0f} s at {bake_temperature:.0f} K")
print(f"B = hL/D = {B:.3f} (no unit)")
print(f"diffusion length sqrt(2Dt) = {np.sqrt(2*D*bake):.1f} nm")
print("n, x_n, q_n (1/nm), lifetime (s), A_n, W_n:")
for n in range(4):
    print(f"{n} {x[n]:.5f} {q[n]:.6f} {1/(D*q[n]**2):.2f} "
          f"{amplitudes(x)[n]:.5f} {weights(x, B)[n]:.6f}")
print(f"slowest decay rate = {D*q[0]**2:.6f} 1/s")
print(f"slowest mode, surface/substrate = {np.cos(x[0]):.4f}")
print("terms at end of bake: n, retained (%), surface (%)")
for n in range(4):
    factor = np.exp(-D*q[n]**2*bake)
    print(f"{n} {100*weights(x, B)[n]*factor:.3f} "
          f"{100*amplitudes(x)[n]*np.cos(x[n])*factor:.3f}")
print(f"acid retained, all modes = {100*base[0]:.2f} %")
print(f"surface concentration = {100*base[1]:.2f} % of initial")
print(f"substrate concentration = {100*base[2]:.2f} % of initial")
print(f"retained if well mixed = {100*np.exp(-h*bake/L):.2f} %")
print(f"surface resistance time L/h = {L/h:.1f} s")
print(f"diffusion resistance time L^2/3D = {L**2/(3*D):.1f} s")
print(f"their sum = {L/h + L**2/(3*D):.1f} s")
print(f"perfect-sink lifetime = {4*L**2/(np.pi**2*D):.1f} s")
print(f"limit of estimate shortfall = {100*(1-np.pi**2/12):.2f} %")
print("B, x_0, lifetime (s), two-resistance estimate (s), D and L fixed:")
for biot in (0.02, 0.2, 2.0, 20.0, 200.0):
    first = roots(biot, 1)[0]
    print(f"{biot:g} {first:.5f} {L**2/(D*first**2):.1f} "
          f"{L**2/D*(1/biot + 1/3):.1f}")
print(f"largest spectrum error = {spectrum_error:.1e} (relative)")
print(f"mode sum minus time integration = {100*time_error:.4f} % points")
print("neglected effects: retained (%), surface (%)")
for label, value in (
        (f"D up to x{diffusivity_gain:.0f}, deprotection "
         f"{deprotection_rate:.2f} 1/s", plasticized),
        (f"film thinner by {100*shrinkage:.0f} % throughout", shrunk),
        (f"trapping {trap_rate:.3f} 1/s", trapped),
        (f"underlayer leak {leak:.2f} nm/s", leaking),
        (f"absorption {absorption:.3f} 1/nm, wave {wave_depth:.1f}, "
         f"period {wave_period:.0f} nm", exposed),
        (f"warm-up {warm_time:.0f} s from {start_temperature:.0f} K", warmed),
        ("bake hotter by 1 K", hotter)):
    print(f"{label}: {100*value[0]:.2f} {100*value[1]:.2f}")
print(f"activation energy of D and h = {activation:.1f} eV")
print(f"effective bake time with warm-up = {effective_time:.2f} s")
print(f"speed gain per 1 K = {100*(speed_at(bake_temperature+1)-1):.2f} %")
print("OK")
```

Running it gives:

```
film thickness L = 100 nm
diffusivity D = 10 nm^2/s
evaporation velocity h = 0.20 nm/s
bake: 60 s at 383 K
B = hL/D = 2.000 (no unit)
diffusion length sqrt(2Dt) = 34.6 nm
n, x_n, q_n (1/nm), lifetime (s), A_n, W_n:
0 1.07687 0.010769 862.32 1.17846 0.963536
1 3.64360 0.036436 75.33 -0.23672 0.031262
2 6.57833 0.065783 23.11 0.08485 0.003752
3 9.62956 0.096296 10.78 -0.04138 0.000874
slowest decay rate = 0.001160 1/s
slowest mode, surface/substrate = 0.4741
terms at end of bake: n, retained (%), surface (%)
0 89.877 52.113
1 1.410 9.356
2 0.028 0.605
3 0.000 0.016
acid retained, all modes = 91.32 %
surface concentration = 62.09 % of initial
substrate concentration = 99.87 % of initial
retained if well mixed = 88.69 %
surface resistance time L/h = 500.0 s
diffusion resistance time L^2/3D = 333.3 s
their sum = 833.3 s
perfect-sink lifetime = 405.3 s
limit of estimate shortfall = 17.75 %
B, x_0, lifetime (s), two-resistance estimate (s), D and L fixed:
0.02 0.14095 50333.8 50333.3
0.2 0.43284 5337.6 5333.3
2 1.07687 862.3 833.3
20 1.49613 446.7 383.3
200 1.56298 409.3 338.3
largest spectrum error = 2.4e-09 (relative)
mode sum minus time integration = 0.0002 % points
neglected effects: retained (%), surface (%)
D up to x3, deprotection 0.05 1/s: 90.49 73.58
film thinner by 10 % throughout: 90.35 62.09
trapping 0.002 1/s: 80.99 55.07
underlayer leak 0.02 nm/s: 90.16 62.08
absorption 0.001 1/nm, wave 0.3, period 70 nm: 90.97 61.41
warm-up 3 s from 296 K: 92.27 63.80
bake hotter by 1 K: 90.71 61.08
activation energy of D and h = 1.0 eV
effective bake time with warm-up = 52.39 s
speed gain per 1 K = 8.21 %
OK
```
